**Zero-range deep centre: photoionization cross section and its limits**

The program tests $\sigma=16\pi\alpha E_i^{1/2}(\omega-E_i)^{3/2}/(3nm\omega^3)$ in atomic units, where $E_i$ is the binding energy, $\omega$ the photon energy, $m$ the band mass, $n$ the refractive index and $\alpha$ the fine-structure constant. It asserts agreement with radial quadrature of the dipole integral, a threshold exponent of 3/2 and a maximum at $2E_i$. Further assertions cover the limit of a shrinking square well, the absorption area of a classical oscillator and a direct momentum-space integral for ellipsoidal valleys. For rough parameters of the negative gold acceptor in silicon, the output gives a maximum of $2.37\times10^{-17}$ cm² at 1.10 eV. A straight line through $\sigma^{2/3}$ places the 0.550 eV threshold at 0.534 eV, while weighting by the squared photon energy recovers it. The output also sizes finite range, nonparabolicity, phonon broadening and the local field. With an attractive charge left on the centre, the exponent near threshold drops to about 0.03, so the three-halves law requires a neutral final centre.

## Numerical verification

```python
"""Photoionization of a zero-range deep centre (Lucovsky model).

Result under test, Hartree atomic units:
  sigma(w) = 16 pi alpha/(3 n m) * sqrt(E) * (w - E)**1.5 / w**3
w: photon energy, E: binding energy, m: band mass, n: refractive index,
alpha: fine-structure constant, local-field ratio = 1, neutral final centre.
Near threshold sigma ~ (w-E)**1.5; the maximum lies at w = 2E.
Example: rough values for the negative gold acceptor in silicon.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spherical_jn, spherical_yn

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
CM2 = (BOHR_NM * 1e-7) ** 2            # one square bohr in cm^2
ALPHA = const.fine_structure
KB = const.k / const.e                 # eV/K

# Inputs: rough typical values
E_EV, INDEX, M_LONG, M_TRANS = 0.55, 3.45, 0.916, 0.191
GAP_EV, EPS_R, LATTICE_NM, NONPAR = 1.12, 11.7, 0.543, 0.5
VALLEY_POSITION = 0.85                 # fraction of the way from Gamma to X
HUANG_RHYS, PHONON_EV = 0.5, 0.05      # assumed lattice coupling
FLUX = 1e16                            # photons per cm^2 and second

E = E_EV / HARTREE
M = 3 / (1 / M_LONG + 2 / M_TRANS)
KAPPA = np.sqrt(2 * M * E)


def lucovsky(w, mass=M):
    return (16 * np.pi * ALPHA / (3 * INDEX * mass)
            * np.sqrt(E) * (w - E) ** 1.5 / w ** 3)


def gauss(a, b, count):
    x, weight = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, weight * (b - a) / 2


def well_data(k, radius):
    """Square well with binding energy E: wavenumbers and phase shifts."""
    y = brentq(lambda t: t * np.cos(t) + KAPPA * radius * np.sin(t),
               np.pi / 2, np.pi, xtol=1e-14)
    k_in = y / radius                              # bound state, inside
    q = np.sqrt(k * k + k_in ** 2 + KAPPA ** 2)    # continuum, inside
    delta_s = np.arctan(k * np.tan(q * radius) / q) - k * radius
    log_der = (q * spherical_jn(1, q * radius, derivative=True)
               / spherical_jn(1, q * radius))
    z = k * radius
    top = k * spherical_jn(1, z, derivative=True) - log_der * spherical_jn(1, z)
    bottom = k * spherical_yn(1, z, derivative=True) - log_der * spherical_yn(1, z)
    return k_in, q, delta_s, np.arctan(top / bottom)


def sigma_radial(w, radius=0.0, count=300):
    """Cross section from radial quadrature of the dipole integral."""
    k = np.sqrt(2 * M * (w - E))
    r, weight = gauss(radius, radius + 45 / KAPPA, count)
    if radius == 0:
        bound = np.sqrt(2 * KAPPA) * np.exp(-KAPPA * r)
        integral = np.sum(weight * bound * r ** 2 * spherical_jn(1, k * r))
    else:
        k_in, q, _, delta = well_data(k, radius)

        def outer(x):
            return (np.cos(delta) * spherical_jn(1, k * x)
                    - np.sin(delta) * spherical_yn(1, k * x))
        edge = np.sin(k_in * radius)
        norm = (radius / 2 - np.sin(2 * k_in * radius) / (4 * k_in)
                + edge ** 2 / (2 * KAPPA))
        bound = edge * np.exp(-KAPPA * (r - radius))
        integral = np.sum(weight * bound * r ** 2 * outer(r))
        s, ws = gauss(0, radius, 60)
        p_in = outer(radius) * spherical_jn(1, q * s) / spherical_jn(1, q * radius)
        integral += np.sum(ws * np.sin(k_in * s) * s ** 2 * p_in)
        integral /= np.sqrt(norm)
    return 8 * np.pi * ALPHA / (3 * INDEX) * M * w * k * integral ** 2


def slope(function, excess):
    """Centred logarithmic slope with respect to excess energy."""
    f = 1.001
    return (np.log(function(E + excess * f) / function(E + excess / f))
            / (2 * np.log(f)))


def peak(function):
    found = minimize_scalar(lambda x: -function(x * E) / lucovsky(2 * E),
                            bounds=(1.05, 4.5), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, function(found.x * E)


# --- Formula against direct radial quadrature, both dipole forms
for x in (1.01, 1.2, 2.0, 4.0):
    assert abs(sigma_radial(x * E) / lucovsky(x * E) - 1) < 1e-8
quadrature_shift = abs(sigma_radial(2 * E, count=600) / sigma_radial(2 * E) - 1)
assert quadrature_shift < 1e-9
k_test = np.sqrt(2 * M * 0.7 * E)
r, weight = gauss(0, 45 / KAPPA, 400)
j_one = spherical_jn(1, k_test * r)
length = np.sum(weight * r ** 2 * j_one * np.exp(-KAPPA * r))
velocity = np.sum(weight * j_one * (-KAPPA * r - 1) * np.exp(-KAPPA * r))
assert abs(-velocity / (M * 1.7 * E * length) - 1) < 1e-8

# --- Threshold exponent, local exponent and maximum from quadrature
threshold_slope = slope(sigma_radial, 1e-4 * E)
assert abs(threshold_slope - 1.5) < 1e-3
slopes = {}
for fraction in (0.1, 0.5, 1.0):
    slopes[fraction] = slope(sigma_radial, fraction * E)
    assert abs(slopes[fraction] - (1.5 - 3 * fraction / (1 + fraction))) < 1e-5
peak_ratio, peak_sigma = peak(sigma_radial)
assert abs(peak_ratio - 2) < 1e-4
assert abs(peak_sigma / (4 * np.pi * ALPHA / (3 * INDEX * KAPPA ** 2)) - 1) < 1e-7

# --- Shrinking square well: true s and p states approach the formula
small = 1e-3 / KAPPA
dev_one = sigma_radial(2 * E, small) / lucovsky(2 * E) - 1
dev_two = sigma_radial(2 * E, 2 * small) / lucovsky(2 * E) - 1
assert abs(dev_one) < 3e-3 and abs(dev_two / dev_one - 2) < 0.05
_, _, phase_s, phase_p = well_data(KAPPA, small)
assert abs(np.tan(phase_s) + 1) < 5e-3 and abs(phase_p) < 1e-6

# --- Absolute scale: area equals that of a driven classical oscillator
area = E * quad(lambda s: lucovsky(E * (1 + s * s)) * 2 * s, 0, np.inf)[0]
damping = 0.8
classical = (4 * np.pi * ALPHA / (INDEX * M)
             * quad(lambda v: damping * v * v
                    / ((1 - v * v) ** 2 + (damping * v) ** 2), 0, np.inf)[0])
assert abs(area / classical - 1) < 1e-6


# --- Ellipsoidal valley: direct k-space integral without rescaling axes
def sigma_valley(w, longitudinal):
    def phi(kp, kz):
        return 1 / (E + kp ** 2 / (2 * M_TRANS) + kz ** 2 / (2 * M_LONG))
    cosines, weights = gauss(-1, 1, 80)
    norm = rate = 0.0
    k0, h = np.sqrt(2 * E), 1e-5
    for c, wt in zip(cosines, weights):
        s = np.sqrt(1 - c * c)
        norm += wt * k0 ** 3 * quad(
            lambda t: t * t * phi(k0 * t * s, k0 * t * c) ** 2, 0, np.inf)[0]
        mass = 1 / (s * s / M_TRANS + c * c / M_LONG)
        k = np.sqrt(2 * mass * (w - E))
        if longitudinal:
            der = (phi(k * s, k * c + h) - phi(k * s, k * c - h)) / (2 * h)
            rate += wt * k * mass * der ** 2
        else:
            der = (phi(k * s + h, k * c) - phi(k * s - h, k * c)) / (2 * h)
            rate += wt * k * mass * der ** 2 / 2
    return 4 * np.pi ** 2 * ALPHA * w / INDEX * rate / norm


valley_l, valley_t = sigma_valley(1.6 * E, True), sigma_valley(1.6 * E, False)
assert abs(valley_l / lucovsky(1.6 * E, M_LONG) - 1) < 1e-5
assert abs(valley_t / lucovsky(1.6 * E, M_TRANS) - 1) < 1e-5
assert abs((valley_l + 2 * valley_t) / 3 / lucovsky(1.6 * E) - 1) < 1e-5


# --- Attractive charge left behind: Coulomb p wave in the final state
def sigma_coulomb(w, charge=1.0):
    k = np.sqrt(2 * M * (w - E))
    eta = -charge * M / (EPS_R * k)
    x, wt = gauss(0, 40 / KAPPA, 80)
    wave = np.array([float(mp.re(mp.coulombf(1, eta, k * a))) for a in x])
    integral = np.sum(wt * np.sqrt(2 * KAPPA) * np.exp(-KAPPA * x) * x * wave / k)
    return 8 * np.pi * ALPHA / (3 * INDEX) * M * w * k * integral ** 2


w_near = E + 0.1 / HARTREE
assert abs(sigma_coulomb(w_near, 0.0) / lucovsky(w_near) - 1) < 1e-6
coulomb_slope = np.log2(sigma_coulomb(E * 1.002) / sigma_coulomb(E * 1.001))
assert abs(coulomb_slope) < 0.1
coulomb_gain = sigma_coulomb(w_near) / lucovsky(w_near)

# --- Finite range of one bond length
bond_nm = LATTICE_NM * np.sqrt(3) / 4
bond = bond_nm / BOHR_NM
range_peak, range_sigma = peak(lambda w: sigma_radial(w, bond))
range_slope = slope(lambda w: sigma_radial(w, bond), 1e-4 * E)
assert abs(range_slope - 1.5) < 3e-3


# --- Nonparabolic band energy e(1 + a e) = k^2/2m: position of the maximum
def nonparabolic_peak(a):
    def energy(k):
        g = k * k / (2 * M)
        return 2 * g / (1 + np.sqrt(1 + 4 * a * g))

    def shape(k):
        h = 1e-4 * k
        d_energy = (energy(k + h) - energy(k - h)) / (2 * h)
        d_phi = (1 / (E + energy(k + h)) - 1 / (E + energy(k - h))) / (2 * h)
        return (E + energy(k)) * k * k * d_phi ** 2 / d_energy
    top = minimize_scalar(lambda t: -shape(t * KAPPA) / shape(KAPPA),
                          bounds=(0.3, 2.5), method="bounded",
                          options={"xatol": 1e-8})
    return (E + energy(top.x * KAPPA)) * HARTREE


assert abs(nonparabolic_peak(0.0) - 2 * E_EV) < 1e-4
peak_nonpar = nonparabolic_peak(NONPAR * HARTREE)
to_x = (1 - VALLEY_POSITION) * 2 * np.pi / (LATTICE_NM / BOHR_NM)
zone_ev = to_x ** 2 / (2 * M_LONG) * HARTREE


# --- Phonons: thermal overlaps of displaced oscillators
def phonon_weights(temperature):
    size, thermal = 70, 30
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    overlap = expm(np.sqrt(HUANG_RHYS) * (lower.T - lower)) ** 2
    population = np.exp(-np.arange(thermal) * PHONON_EV / (KB * temperature))
    population /= population.sum()
    return {p: sum(population[n] * overlap[n + p, n]
                   for n in range(thermal) if n + p >= 0)
            for p in range(-15, 26)}


def broadened(hv, weights):
    """hv in eV, vertical threshold kept at E; result in square bohr."""
    total = 0.0
    for p, wt in weights.items():
        excess = hv - E_EV + (HUANG_RHYS - p) * PHONON_EV
        if excess > 0:
            w = E + excess / HARTREE
            total += wt * lucovsky(w) / w
    return total * hv / HARTREE


phonons = {}
for temperature in (77, 300):
    wts = phonon_weights(temperature)
    mean = sum(p * v for p, v in wts.items())
    variance = sum((p - mean) ** 2 * v for p, v in wts.items())
    expected = HUANG_RHYS / np.tanh(PHONON_EV / (2 * KB * temperature))
    assert abs(mean - HUANG_RHYS) < 1e-7 and abs(variance - expected) < 1e-6
    phonons[temperature] = (wts, np.sqrt(variance) * PHONON_EV)

# --- Threshold read from straight-line fits
window = np.linspace(E_EV + 0.02, E_EV + 0.12, 11)


def intercept(values):
    a, b = np.polyfit(window, values / np.max(values), 1)
    return -b / a


data = np.array([sigma_radial(v / HARTREE) for v in window])
naive = intercept(data ** (2 / 3))
proper = intercept(data ** (2 / 3) * window ** 2)
assert abs(proper - E_EV) < 1e-6 and abs(naive - E_EV) > 0.005

print(f"Binding energy: {E_EV:.3f} eV = {E:.6f} hartree")
print(f"Refractive index: {INDEX:.2f}")
print(f"Valley masses, long. and transv.: {M_LONG:.3f}, {M_TRANS:.3f} m_e")
print(f"Averaged optical mass: {M:.4f} m_e")
print(f"Decay length 1/kappa for isotropic averaged mass: {BOHR_NM / KAPPA:.4f} nm")
for hv in (0.60, 0.65, 0.70, 0.80, 1.10):
    print(f"Cross section at {hv:.2f} eV: {lucovsky(hv / HARTREE) * CM2:.3e} cm^2")
print(f"Numerical maximum at: {peak_ratio:.5f} E_i = {peak_ratio * E_EV:.4f} eV")
print(f"Maximum cross section: {peak_sigma:.5f} bohr^2 = {peak_sigma * CM2:.3e} cm^2")
print(f"Relative shift on doubling radial mesh: {quadrature_shift:.1e}")
print(f"Exponent at excess 0.0001 E_i: {threshold_slope:.4f}")
for fraction, value in slopes.items():
    print(f"Exponent at excess {fraction:.1f} E_i: {value:.4f}")
print(f"Square well, kappa R = 0.001: deviation {dev_one:.3e}")
print(f"Square well, kappa R = 0.002: deviation {dev_two:.3e}")
print(f"s phase at k=kappa, kappa R=0.001: {np.degrees(phase_s):.3f} deg")
print(f"p phase at k=kappa, kappa R=0.001: {np.degrees(phase_p):.2e} deg")
print(f"Integrated area / classical oscillator area: {area / classical:.7f}")
rate = lucovsky(0.65 / HARTREE) * CM2 * FLUX
print(f"Photon flux: {FLUX:.1e} cm^-2 s^-1")
print(f"Optical emission rate at 0.65 eV: {rate:.4f} s^-1")
print(f"Inverse optical emission rate at 0.65 eV: {1 / rate:.2f} s")
print(f"Fit window: {window[0]:.2f} to {window[-1]:.2f} eV")
print(f"Threshold from sigma^(2/3) line: {naive:.4f} eV")
print(f"Threshold from sigma^(2/3) (hv)^2 line: {proper:.4f} eV")
print(f"Finite range used (bond length): {bond_nm:.4f} nm")
print(f"Finite-range kappa R: {KAPPA * bond:.4f}")
print(f"Finite-range maximum at: {range_peak * E_EV:.4f} eV")
print(f"Finite-range / zero-range maximum: {range_sigma / peak_sigma:.4f}")
print(f"Finite-range threshold exponent: {range_slope:.4f}")
print(f"Nonparabolicity parameter: {NONPAR:.2f} 1/eV")
print(f"Maximum with nonparabolic band: {peak_nonpar:.4f} eV")
print(f"Excess where long. parabola meets X: {zone_ev:.4f} eV")
print(f"Rough room-temperature gap: {GAP_EV:.2f} eV")
print(f"Gap minus predicted maximum: {GAP_EV - 2 * E_EV:.3f} eV")
print(f"Assumed Huang-Rhys factor: {HUANG_RHYS:.2f}")
print(f"Assumed phonon energy: {PHONON_EV:.3f} eV")
for temperature, (wts, width) in phonons.items():
    smooth = np.array([broadened(v, wts) for v in window])
    at_edge = broadened(E_EV, wts) / peak_sigma
    shifted = intercept(smooth ** (2 / 3) * window ** 2)
    print(f"{temperature} K phonon rms width: {width:.4f} eV")
    print(f"{temperature} K sigma at E_i / unbroadened maximum: {at_edge:.4f}")
    print(f"{temperature} K threshold from weighted line: {shifted:.4f} eV")
print(f"Full Lorentz local-field factor: {((INDEX ** 2 + 2) / 3) ** 2:.2f}")
print(f"Relative permittivity for charged case: {EPS_R:.1f}")
print(f"Charged centre: exponent near 0.001 E_i excess: {coulomb_slope:.4f}")
print(f"Charged / neutral sigma at 0.1 eV excess: {coulomb_gain:.3f}")
print("verified")
```

Printed output:

```
Binding energy: 0.550 eV = 0.020212 hartree
Refractive index: 3.45
Valley masses, long. and transv.: 0.916, 0.191 m_e
Averaged optical mass: 0.2595 m_e
Decay length 1/kappa for isotropic averaged mass: 0.5167 nm
Cross section at 0.60 eV: 3.996e-18 cm^2
Cross section at 0.65 eV: 8.889e-18 cm^2
Cross section at 0.70 eV: 1.307e-17 cm^2
Cross section at 0.80 eV: 1.885e-17 cm^2
Cross section at 1.10 eV: 2.366e-17 cm^2
Numerical maximum at: 2.00000 E_i = 1.1000 eV
Maximum cross section: 0.84477 bohr^2 = 2.366e-17 cm^2
Relative shift on doubling radial mesh: 6.5e-14
Exponent at excess 0.0001 E_i: 1.4997
Exponent at excess 0.1 E_i: 1.2273
Exponent at excess 0.5 E_i: 0.5000
Exponent at excess 1.0 E_i: 0.0000
Square well, kappa R = 0.001: deviation 1.001e-03
Square well, kappa R = 0.002: deviation 2.002e-03
s phase at k=kappa, kappa R=0.001: -45.029 deg
p phase at k=kappa, kappa R=0.001: 4.13e-09 deg
Integrated area / classical oscillator area: 1.0000000
Photon flux: 1.0e+16 cm^-2 s^-1
Optical emission rate at 0.65 eV: 0.0889 s^-1
Inverse optical emission rate at 0.65 eV: 11.25 s
Fit window: 0.57 to 0.67 eV
Threshold from sigma^(2/3) line: 0.5344 eV
Threshold from sigma^(2/3) (hv)^2 line: 0.5500 eV
Finite range used (bond length): 0.2351 nm
Finite-range kappa R: 0.4550
Finite-range maximum at: 1.1152 eV
Finite-range / zero-range maximum: 1.6587
Finite-range threshold exponent: 1.4997
Nonparabolicity parameter: 0.50 1/eV
Maximum with nonparabolic band: 1.0768 eV
Excess where long. parabola meets X: 0.1253 eV
Rough room-temperature gap: 1.12 eV
Gap minus predicted maximum: 0.020 eV
Assumed Huang-Rhys factor: 0.50
Assumed phonon energy: 0.050 eV
77 K phonon rms width: 0.0354 eV
77 K sigma at E_i / unbroadened maximum: 0.0394
77 K threshold from weighted line: 0.5407 eV
300 K phonon rms width: 0.0409 eV
300 K sigma at E_i / unbroadened maximum: 0.0464
300 K threshold from weighted line: 0.5391 eV
Full Lorentz local-field factor: 21.48
Relative permittivity for charged case: 11.7
Charged centre: exponent near 0.001 E_i excess: 0.0259
Charged / neutral sigma at 0.1 eV excess: 1.846
verified
```
